# Interface-State Filling and Delayed Nonlinearity at a Varistor Grain Boundary

**Q:** A varistor grain boundary is a barrier between two conducting grains. Any bias should pull it down and raise the current exponentially. Why would strong nonlinearity wait for several volts?

**A:** It need not wait if the charge at the boundary is fixed. Take two identical n-type grains with donor density $N$ and permittivity $\varepsilon$, meeting at a thin sheet that holds $n$ trapped electrons per area. I count charge in units of $e$, energy in eV and length in nm, so a bias $V$ and the energy it gives an electron have the same numerical value. The left grain is the negative one. $\Phi$ is the band bending seen from it, and $\Phi+V$ is the bending seen from the right.

In the depletion approximation the donors are bare over widths $x_L$ and $x_R$. Integrating Poisson's equation twice on each side gives

$$\Phi=\frac{N x_L^2}{2\varepsilon},\qquad \Phi+V=\frac{N x_R^2}{2\varepsilon}.$$

With $a^2=2\varepsilon N$, the donor charges are $Nx_L=a\sqrt{\Phi}$ and $Nx_R=a\sqrt{\Phi+V}$. Neutrality requires

$$n=a\left[\sqrt{\Phi}+\sqrt{\Phi+V}\right].\tag{1}$$

Move $\sqrt\Phi$ to the left, square, and cancel $\Phi$:

$$V=\frac{n(n-2a\sqrt\Phi)}{a^2}.\tag{2}$$

At zero bias $n_0=2a\sqrt{\Phi_0}$, so $n_0^2/a^2=4\Phi_0$. If $n$ stays at $n_0$, (2) reads $V=4\Phi_0-4\sqrt{\Phi_0\Phi}$, or

$$\Phi_{\rm fr}=\Phi_0\left(1-\frac{V}{4\Phi_0}\right)^2 .\tag{3}$$

This frozen-charge barrier starts falling at once and vanishes at $4\Phi_0$.

**Q:** How strong is the resulting nonlinearity?

**A:** Assume thermionic emission over the barrier, with no tunnelling and with few electrons captured in passing. Let $J_0$ be the one-way emission current at zero bias and $v=V/kT$. Subtracting the reverse flow from the forward flow gives

$$J=J_0\,e^{(\Phi_0-\Phi)/kT}(1-e^{-v}).\tag{4}$$

The usual measure is $\alpha=d\ln J/d\ln V$. The logarithm of the last factor has the derivative $1/[kT(e^v-1)]$ with respect to $V$, so

$$\alpha=\frac{v}{e^v-1}-v\frac{d\Phi}{dV}.\tag{5}$$

An ohmic contact has $\alpha=1$. From (3), $-d\Phi/dV=\tfrac12(1-V/4\Phi_0)$, and the frozen barrier has

$$\alpha_{\rm fr}=\frac{v}{e^v-1}+\frac v2\left(1-\frac{V}{4\Phi_0}\right).\tag{6}$$

I call nonlinearity strong when $\alpha$ first reaches a chosen threshold $\alpha^*$. If $\alpha^*kT\ll\Phi_0$, the frozen barrier gets there near $V=2\alpha^*kT$, a fraction of a volt at room temperature for $\alpha^*=10$.

**Q:** Then the trapped charge must change. What decides how many electrons the sheet holds under bias, when the two grains have different Fermi levels?

**A:** The balance of capture and emission decides. Let there be $N_s$ states per area at one level, with filled fraction $f$, so $n=N_sf$. The level moves rigidly with the band edge at the sheet. Let $\Phi_t$ be the barrier at which it would coincide with the equilibrium Fermi level, with spin degeneracy absorbed in $\Phi_t$.

Electrons arrive from the left in proportion to $e^{-\Phi/kT}$ and from the right in proportion to $e^{-(\Phi+V)/kT}$. With a rate constant $K$, and an emission constant $g$ assumed independent of field, the steady state is

$$K(1-f)\,\frac{e^{-\Phi/kT}+e^{-(\Phi+V)/kT}}{2}=g f .$$

At $V=0$ this must reproduce Fermi occupation, $f/(1-f)=e^{(\Phi_t-\Phi)/kT}$, which fixes $g=Ke^{-\Phi_t/kT}$. Under bias, therefore,

$$\frac{f}{1-f}=e^{(\Phi_t-\Phi)/kT}\,\frac{1+e^{-v}}{2}.$$

Absorbing the last factor in the exponent gives

$$f=\frac{1}{1+e^{(\Psi-\Phi_t)/kT}},\qquad \Psi=\Phi-kT\ln\frac{1+e^{-v}}{2}.\tag{7}$$

For $v\gg1$ the states follow a quasi-Fermi level $kT\ln2$ below that of the negative grain. The positive grain has almost stopped supplying electrons, but the states still emit.

**Q:** So a falling barrier carries the level down and fills it. That opposes the fall, but by how much?

**A:** Differentiate $a\sqrt\Phi+a\sqrt{\Phi+V}=N_sf(\Psi)$. Define three capacitances per area:

$$C_L=\frac{a}{2\sqrt\Phi}=\frac{\varepsilon}{x_L},\quad C_R=\frac{a}{2\sqrt{\Phi+V}}=\frac{\varepsilon}{x_R},\quad C_{it}=-N_s\frac{df}{d\Psi}=\frac{N_sf(1-f)}{kT}.$$

From (7), $d\Psi=d\Phi+dV/(e^v+1)$. Hence

$$C_L\,d\Phi+C_R(d\Phi+dV)=-C_{it}\left(d\Phi+\frac{dV}{e^v+1}\right),$$

and collecting terms gives

$$-\frac{d\Phi}{dV}=\frac{C_R+C_{it}/(e^v+1)}{C_L+C_R+C_{it}}.\tag{8}$$

For $v\gg1$ this is a capacitive divider. The positive grain pulls the barrier down through $C_R$, while the negative grain and the partly filled states hold it. A large $C_{it}$ pins the barrier.

**Q:** At $V\to0$ your formula gives a slope of one half whatever $C_{it}$ is. That is not pinning.

**A:** Correct. At zero bias $C_L=C_R$ and $1/(e^v+1)=\tfrac12$, so the numerator is half the denominator. The two grains are then equivalent and the sheet potential moves midway between them. Pinning sets in once $V$ exceeds a few $kT$.

The ideal case shows how little is lost first. If $C_{it}$ dominates, $\Psi$ stays at $\Phi_0$, so $\Phi=\Phi_0+kT\ln[(1+e^{-v})/2]$. The barrier sinks by at most $kT\ln2$. Inserting this in (4),

$$\frac{J}{J_0}=\frac{2(1-e^{-v})}{1+e^{-v}}=2\tanh\frac v2 .$$

The current saturates at $2J_0$. An ideally pinned barrier is thus sublinear.

**Q:** Real pinning is imperfect. Could a small drift of the barrier, multiplied by a large $v$, still give a large $\alpha$ while many states are empty?

**A:** No, not in this model. Put (8) into (5). All capacitances are positive, so dropping terms from the denominator can only increase a fraction:

$$\alpha<\frac{v}{e^v-1}+\frac{v}{e^v+1}+\frac{vC_R}{C_{it}} .$$

The first two terms add to $2ve^v/(e^{2v}-1)=v/\sinh v$. For the third, use $V=N(x_R^2-x_L^2)/2\varepsilon$ and $n=N(x_R+x_L)$:

$$C_RV=\frac{\varepsilon}{x_R}\,\frac{N(x_R-x_L)(x_R+x_L)}{2\varepsilon}=\frac n2\,\frac{x_R-x_L}{x_R}<\frac n2 .$$

Since $kT\,C_{it}=n(1-f)$, it follows that

$$\alpha<\frac{v}{\sinh v}+\frac{1}{2(1-f)} .\tag{9}$$

A large $\alpha$ requires a small empty fraction. The temperature has cancelled from the second term because a colder level has a larger capacitance in the same proportion as $v$ grows.

**Q:** That constrains filling. I asked about voltage.

**A:** Filling costs voltage, because each added electron must be balanced by wider depletion layers. As $v/\sinh v\le1$, reaching $\alpha^*>3/2$ requires $1-f<1/[2(\alpha^*-1)]$, or

$$n>N_*=N_s\left[1-\frac{1}{2(\alpha^*-1)}\right].$$

Equation (8) makes $\Phi$ fall steadily with bias, so $2a\sqrt\Phi\le n_0$. Then (2) gives $V\ge n(n-n_0)/a^2$, which increases with $n$ for $n>n_0/2$. If $N_*>n_0$,

$$V(\alpha^*)>\frac{N_*(N_*-n_0)}{a^2}.\tag{10}$$

If the level is already nearly full at zero bias, $N_*$ lies below $n_0$ and there is no such minimum. The delay comes from states that are initially empty, and having many interface states does not suffice if they are full.

**Q:** You compare this with a frozen barrier of equal $\Phi_0$. Are you sure that filling raises the barrier at every bias? The $kT\ln2$ shift empties states.

**A:** Try the frozen solution in (7). Expanding (3) gives $\Phi_{\rm fr}=\Phi_0-V/2+V^2/16\Phi_0$, and $\ln[(1+e^{-v})/2]=-v/2+\ln\cosh(v/2)$. The terms in $V/2$ cancel:

$$\Psi_{\rm fr}-\Phi_0=-G(V),\qquad G=kT\ln\cosh\frac{V}{2kT}-\frac{V^2}{16\Phi_0}.$$

The derivative $G'=\tfrac12\tanh(V/2kT)-V/8\Phi_0$ is a concave function minus a straight line. For $\Phi_0>kT/2$ it starts positive and can change sign once. Since $G(0)=0$, $G$ is positive up to $4\Phi_0$ if it is positive there. From $\ln\cosh y>y-\ln2$, $G(4\Phi_0)>\Phi_0-kT\ln2$. So $\Phi_0>kT\ln2$ is sufficient.

The states would then hold more than $n_0$ electrons at the frozen barrier. Raising $\Phi$ increases the donor charge in (1) and reduces the occupation, so the two meet at a higher barrier. For $0<V<4\Phi_0$, filling keeps $\Phi$ above $\Phi_{\rm fr}$ and $J$ below the frozen current.

**Q:** Where does the pinning end?

**A:** The answer is sharp for $kT\to0$ with a partly filled level. Then $\Phi$ stays at $\Phi_0$ while $n$ grows according to (1). It ends when $n=N_s$. Equation (2) gives, with $r=N_s/n_0$,

$$V_{\rm on}=\frac{N_s(N_s-n_0)}{a^2}=4\Phi_0\,r(r-1).\tag{11}$$

Beyond this the charge is frozen again, now at $N_s$. Solving (2) for $\Phi$ with $V_c=N_s^2/a^2$,

$$\Phi=\frac{(V_c-V)^2}{4V_c},\qquad -\frac{d\Phi}{dV}=\frac{V_c-V}{2V_c}.$$

At onset $V_c-V_{\rm on}=N_sn_0/a^2$, so the slope jumps from zero to $n_0/2N_s$. This jump is multiplied by a large $V/kT$ in (5), which is why $\alpha$ rises abruptly at the late onset.

After onset, and for $v\gg1$, $\alpha=V(V_c-V)/(2V_ckT)$. This parabola peaks at $V_c/2$ with the value $V_c/8kT$, provided $V_{\rm on}<V_c/2$, which means $r<2$. For $r\ge2$ the largest value comes immediately after onset and equals $V_{\rm on}n_0/(2N_skT)=2\Phi_0(r-1)/kT$. These forms need a barrier still several $kT$ high, and they belong to the sharp limit. At 300 K with $\Phi_0=0.8$ eV and $r=2$ the maximum comes about 1.2 V after $V_{\rm on}=6.4$ V and is 59 rather than 62.

**Q:** Give me numbers at room temperature, where nothing is sharp.

**A:** Take round model parameters: relative permittivity 10, $N=10^{-3}\ \mathrm{nm^{-3}}$, $N_s=0.1\ \mathrm{nm^{-2}}$, $\Phi_0=0.80$ eV and $T=300$ K. Then $kT=0.02585$ eV, $\varepsilon=0.5526\ e/(\mathrm{V\,nm})$ and $a^2=1.105\times10^{-3}$ in the same unit system. This gives $n_0=2a\sqrt{0.80}=0.0595\ \mathrm{nm^{-2}}$. The level starts 59% full, with $r=1.68$, and (7) at zero bias sets $\Phi_t=0.810$ eV.

For $\alpha^*=10$ the frozen barrier needs, with the first term of (6) negligible, $V(1-V/3.2)=20\,kT=0.517$ V. The smaller root is 0.65 V.

For the refilling barrier I solved (1) and (7) together by numerical root finding at each bias. It reaches $\alpha=10$ at 3.74 V, a delay of 3.09 V. The estimates are

$$V_{\rm on}=\frac{0.1\,(0.1-0.0595)}{1.105\times10^{-3}}\approx3.67\ \mathrm V,$$

and, with $N_*=0.1(1-1/18)=0.0944\ \mathrm{nm^{-2}}$, a lower bound of 2.99 V from (10).

| $V$ (V) | $\Phi$ (eV) | $f$ | $\alpha$ | $J/J_0$ |
|---|---|---|---|---|
| 0.5 | 0.774 | 0.668 | 0.32 | 2.7 |
| 1.0 | 0.766 | 0.733 | 0.61 | 3.7 |
| 2.0 | 0.749 | 0.839 | 1.41 | 7.1 |
| 3.0 | 0.727 | 0.925 | 3.38 | 17 |
| 3.5 | 0.709 | 0.962 | 6.46 | 34 |
| 4.0 | 0.671 | 0.991 | 18.9 | 147 |
| 4.5 | 0.571 | 0.9998 | 42.7 | 7100 |

At 1 V, $C_L$, $C_R$ and $C_{it}$ are 0.304, 0.200 and 12.14 $\mathrm{\mu F/cm^2}$. The divider gives a slope of $0.2004/12.64=0.0159$, and multiplication by $v=38.7$ gives $\alpha=0.61$. The frozen barrier at 1 V has already dropped to 0.378 eV, and its current is $1.2\times10^7J_0$ instead of $3.7J_0$.

**Q:** Your onset is slightly above $V_{\rm on}$. Is $V_{\rm on}$ another lower bound?

**A:** It is not. At 3.74 V the level is 97.7% full and $\Phi=0.695$ eV. In (2), the missing charge lowers the voltage relative to the sharp limit, while the reduced barrier raises it. Here the second effect wins. The balance can reverse, as the same calculation shows when $N_s$ is varied at fixed $\Phi_0$ and $n_0$, with $\Phi_t$ readjusted:

| $N_s$ ($\mathrm{nm^{-2}}$) | $f$ at $V=0$ | onset (V) | $V_{\rm on}$ (V) |
|---|---|---|---|
| 0.05948 | 0.9999 | 0.65 | 0.00 |
| 0.07 | 0.850 | 0.91 | 0.67 |
| 0.08 | 0.743 | 1.68 | 1.49 |
| 0.10 | 0.595 | 3.74 | 3.67 |
| 0.12 | 0.496 | 6.47 | 6.57 |

The first row isolates the cause. Its barrier and trapped charge at zero bias equal those of the other rows, but its level is full, and its onset is that of the frozen barrier. There $V_{\rm on}$ says only that the charge is saturated from the start; the thermal requirement $V\approx2\alpha^*kT$, corrected for the falling slope, sets the threshold.

**Q:** Does the delay cost steepness?

**A:** Not as measured by $\alpha$ in this example. The main case peaks at $\alpha=43.5$ near 4.75 V, while the frozen barrier peaks at $\Phi_0/2kT=15.5$. Per volt the onset is gentler: $d\ln J/dV=\alpha/V$, which at $\alpha=10$ is 2.7 per volt here and 15 per volt for the frozen barrier. The full-level formula gives 43.7 at 4.52 V. The small shift comes from the last empty states. At 4.5 V, $C_{it}$ is still about 2.5% of $C_L+C_R$ and reduces the slope by that fraction; it dies away as the bias rises, so the maximum moves upward.

**Q:** How far do you trust the depletion approximation?

**A:** Mobile electrons penetrate the edges of the depletion layers. With Boltzmann tails the bending $u$ on either side obeys $\varepsilon u''=N(1-e^{-u/kT})$. Multiplying by $u'$ and integrating from the neutral grain gives

$$\varepsilon u'=a\sqrt{u-kT(1-e^{-u/kT})}.$$

For $u\gg kT$ each bending under a square root in (1) is therefore reduced by $kT$. The difference $V$ between the two bendings is unaffected, but $n_0$ falls by the factor $\sqrt{1-kT/\Phi_0}=0.984$, to 0.0585 $\mathrm{nm^{-2}}$. More states are empty, and the first form of (11), $N_s(N_s-n_0)/a^2$, rises by 0.09 V. (In the second form $\Phi_0$ must be replaced by $\Phi_0-kT$, because now $n_0^2/a^2=4(\Phi_0-kT)$.) The full numerical solution with this charge law moves the onset from 3.74 to 3.83 V, or 2.4% of the depletion value.

**Q:** And what would spoil the result itself?

**A:** The model assumes a steady state. If the bias is applied faster than the states can capture electrons, the charge has no time to grow and the barrier first follows (3). The delay is along the voltage axis, and it exists because the states have had time to fill.

Tunnelling would add current that (4) omits. At the doping of the example this is not negligible for a light electron: with an effective mass of $0.27\,m_e$, close to that of ZnO, a WKB estimate raises $J$ by a factor of about 7 near zero bias and 12 at 3 V, although it moves the onset by less than 0.01 V. It would also empty trapped states into the positive grain, where the field at the sheet, $a\sqrt{\Phi+V}/\varepsilon$, is about 1.3 MV/cm at onset in the example. The emission constant $g$ then grows with bias, so fewer states are filled, the barrier is lower than in the table, and (9) no longer follows. The change need not be small. At such a field tunnelling can raise the emission by orders of magnitude, and $\alpha$ can then climb gradually while many states are still empty. A rough WKB estimate of thermally assisted tunnelling into and out of the level, with the same mass, gives an emission gain that grows from about 50 at zero bias to about $3\times10^5$ at the onset field. Then $\alpha$ is already near 3 at 1 V and 6 at 2 V, above the bound (9), and it reaches 10 near 3.5 V without a sharp onset. The table therefore illustrates the model and does not predict the behaviour of a particular real boundary. At onset an electron also descends $\Phi+V=4.4$ eV into the positive grain. If that is enough to create electron–hole pairs, holes can reach the negative sheet and cancel part of its charge. A smaller net $n$ means a lower barrier at given $V$, so breakdown could then precede the filling limit. In ZnO the gap is about 3.3 eV, and in the example $\Phi+V$ passes that value at 2.56 V, where the level is only 89% full and $\alpha\approx2$. The sharp switching of ZnO boundaries is generally attributed to such holes. Filling of empty states explains why the barrier survives the first volts; it should not be taken as what fixes the switching voltage of a real ZnO varistor. Finally, (9) was derived for a single level. For states spread in energy the divider (8) still holds with $C_{it}=-dn/d\Psi$, but the end of pinning depends on how that capacitance runs out.
